# When a Resistor-Biased Self-Electro-Optic Device Is Bistable

To calculate the transmission of a self-electro-optic device against optical power, one solves a circuit equation for the diode voltage at each power. A decision comes first: may the solver stop at the first root, or must it look for further roots, at least two more, and keep track of which one the device was in before? The first choice describes a modulator, the second a memory. What settles it is the slope of the responsivity, multiplied by the load resistance and the optical power, at the solutions of the circuit equation. All solutions count, not only the one found first.

## The circuit and the claim

A quantum-well p-i-n diode is reverse biased from a supply \(V_0>0\) through a resistor \(R\). Let \(V\) be the reverse voltage across the diode, \(P>0\) the incident optical power and \(S(V)\) the responsivity, so that the photocurrent is \(PS(V)\). The diode is both the absorber that modulates the light and the detector that produces the current.

Four assumptions define the model. The responsivity is smooth, does not depend on \(P\), and follows the voltage without delay. It vanishes at a small forward voltage, \(S(-V_f)=0\), where the field no longer collects carriers, and is positive for \(V>-V_f\). Dark current is neglected. The resistor is linear.

In the steady state the resistor carries the photocurrent:

\[
\frac{V_0-V}{R}=P\,S(V). \tag{1}
\]

Define the loop gain

\[
G(V)=-R\,P\,S'(V),
\]

where the prime is a derivative with respect to reverse voltage. Leaving aside the borderline case in which \(G=1\) at a solution of (1), the claim is:

**The circuit has more than one steady state if and only if some solution of (1) has \(G>1\), that is, \(S'<0\) and \(RP|S'|>1\).**

The slope belongs to a solution of (1), but not necessarily to the one that the device occupies or that a solver finds first. In the bistable example below both stable states have \(G<1\), so a small gain at one root does not show that it is the only root. The curve (4) below helps here: if it falls throughout, there is one state at every power. A steep fall elsewhere on the responsivity curve does not make the present circuit bistable, as an example below shows.

## First derivation: feedback in time

Let \(C\) be the diode capacitance. The resistor current charges it and the photocurrent discharges it, so

\[
C\frac{dV}{dt}=f(V),\qquad f(V)=\frac{V_0-V}{R}-P\,S(V). \tag{2}
\]

Let \(V_s\) be a steady state, \(f(V_s)=0\), and write \(V=V_s+v\) with \(v\) small. To first order \(f(V_s+v)=f'(V_s)\,v\), and

\[
f'(V_s)=-\frac1R-P\,S'(V_s)=\frac{-1-RPS'(V_s)}{R}=\frac{G-1}{R}.
\]

Hence

\[
\frac{dv}{dt}=\frac{G-1}{RC}\,v. \tag{3}
\]

The deviation decays for \(G<1\) and grows for \(G>1\). The two terms have a direct reading. If \(V\) drops slightly, the resistor delivers more current and pulls the voltage back; this is the \(-1\). If \(S\) falls with voltage, the same drop increases the absorption and the photocurrent, which pulls the voltage further down; this is the \(G\). Instability means that the second effect wins. If \(S\) rises with voltage, \(G\) is negative and both effects restore the voltage.

**An unstable point implies two stable ones.** At the ends of the voltage range,

\[
f(-V_f)=\frac{V_0+V_f}{R}>0,\qquad f(V_0)=-P\,S(V_0)<0,
\]

so the voltage is driven inward from both ends. Suppose a steady state \(V_m\) has \(G>1\). Start the circuit slightly above \(V_m\). By (3) the voltage rises. In a first-order equation such as (2) it cannot turn back, because turning would require \(f=0\) at a point where the motion would stop. It cannot pass \(V_0\), where \(f<0\). A rising, bounded voltage approaches a limit, and that limit is a steady state above \(V_m\). It is approached from below, so \(f'\le0\) there, and with \(G=1\) excluded it is stable. A start slightly below \(V_m\) leads in the same way to a stable state below \(V_m\).

**Two stable points imply an unstable one.** Let \(V_a<V_b\) be stable. Just above \(V_a\) the voltage is driven down, so \(f<0\); just below \(V_b\) it is driven up, so \(f>0\). Somewhere between them \(f\) passes from negative to positive. There \(f'\ge0\), and with the borderline excluded \(f'>0\), which is \(G>1\).

It remains to exclude several steady states that are not bistable. If there is more than one, either some have \(G>1\), and the first part applies, or all have \(G<1\), so that at least two are stable, and the second part produces one with \(G>1\), a contradiction. This completes the proof.

A capacitance that depends on voltage changes nothing in the criterion. Equation (2) becomes \(dV/dt=f/C(V)\), whose derivative at a steady state is \(f'/C-fC'/C^2=f'/C\), since \(f=0\) there.

## Second derivation: the folded power curve

The second route uses no time dependence. Hold \(V_0\) and \(R\) fixed and ask which power makes a given voltage a steady state. Equation (1) answers with a single value:

\[
P(V)=\frac{V_0-V}{R\,S(V)},\qquad -V_f<V\le V_0. \tag{4}
\]

The steady states at a given power are the points where this curve meets a horizontal line. As \(V\to-V_f\) the numerator tends to \(V_0+V_f>0\) and \(S\to0\), so \(P(V)\to\infty\). At \(V=V_0\) the curve reaches zero. It therefore comes down from infinity to zero, and the question is whether it does so without turning.

Differentiate the quotient:

\[
\frac{dP}{dV}=\frac{-S-(V_0-V)S'}{R\,S^2}. \tag{5}
\]

On the curve \(V_0-V=RPS\). Substituting this and cancelling one factor of \(S\) gives

\[
\frac{dP}{dV}=\frac{-S-RPS\,S'}{R\,S^2}=-\frac{1+RPS'}{R\,S}=\frac{G-1}{R\,S}. \tag{6}
\]

The curve rises where \(G>1\) and falls where \(G<1\).

Suppose the line at power \(P\) meets the curve at \(V_m\) with \(G>1\). Just left of \(V_m\) the curve lies below the line, but far to the left it lies above, so it crosses the line in between. Just right of \(V_m\) it lies above the line, but it ends at zero, so it crosses again. There are at least three steady states.

Conversely, suppose there are several steady states and all have \(G<1\). Then the curve crosses the line downward at each. Take two neighbouring crossings. Right of the first the curve is below the line; left of the second it is above. It must have crossed in between, which contradicts their being neighbours. Hence at least one crossing has \(G>1\), and the claim is proved again.

**Switching powers.** This route also locates the hysteresis. The curve turns where \(G=1\), or by (5) where

\[
S(V)+(V_0-V)\,S'(V)=0. \tag{7}
\]

The load does not appear in (7). Changing \(R\) at fixed \(V_0\) leaves the fold voltages where they are and scales the switching powers as \(1/R\), by (4). Inverting (6) gives the response along a branch,

\[
\frac{dV}{dP}=-\frac{R\,S}{1-G}, \tag{8}
\]

which diverges at a fold.

**Smallest supply.** By (5) the curve rises somewhere only if \((V_0-V)|S'|>S\) at a point with \(S'<0\), that is, if

\[
V_0>h(V),\qquad h(V)=V+\frac{S}{|S'|}=V-\frac{S}{S'}.
\]

Hysteresis in a power sweep thus requires \(V_0\) to exceed the minimum of \(h\) over the falling part of \(S\). The minimum follows from

\[
h'=1-\frac{S'S'-SS''}{S'^2}=\frac{S\,S''}{S'^2}.
\]

It vanishes where \(S''=0\). If \(S\) falls through a single inflection, going from \(S''<0\) to \(S''>0\), this is the minimum of \(h\) and also the point of steepest fall, \(V_*\). Then

\[
V_{0,\min}=V_*+\frac{S(V_*)}{|S'(V_*)|}. \tag{9}
\]

**Two limits of the load.** At fixed \(V_0\) and \(P\), let \(R\to0\). Then \(G\to0\), the diode voltage is pinned to \(V_0\), and there is one state. Now let \(R\to\infty\). Equation (1) forces \(S=(V_0-V)/(RP)\to0\), so the voltage is driven towards \(-V_f\), where \(S\) rises, and there is again one state. The product \(RP|S'|\) is then enormous on the falling part of the curve, but no operating point lies there. A larger load is not always better.

## A quantum-well modulator near 850 nm

Take a GaAs/AlGaAs modulator with 10 nm wells in an intrinsic region 1 µm thick, \(V_0=15\) V and \(R=1\) MΩ. The built-in voltage is 1.5 V, so the field in kV/cm is \(\mathcal E=10(V+1.5)\) with \(V\) in volts. The photon energy, 1.46 eV, equals that of the heavy-hole exciton at zero field. The field shifts the exciton to lower energy by \(\Delta=20\,(\mathcal E/100)^2\) meV, and the absorbance is

\[
a(V)=0.4+0.6\,e^{-\Delta^2/(2\sigma^2)},\qquad \sigma=4\ \text{meV}.
\]

With one electron per absorbed photon, reduced by a collection factor that vanishes at \(V_f=1\) V,

\[
S(V)=\frac{1-e^{-a(V)}}{1.46}\left[1-e^{-(V+1)/0.3}\right]\ \text{A/W}.
\]

At \(V=4\) V, for instance, the field is 55 kV/cm and \(\Delta=6.05\) meV. The exponential is 0.319, \(a=0.591\), and \(S=0.306\) A/W. The responsivity is 0.417 A/W at 0 V and 0.226 A/W at 8 V, and it falls most steeply at 3.78 V, by 0.0612 A/W per volt.

Equation (7) has two solutions. The lower fold is at 2.07 V and 32.0 µW, the upper at 5.42 V and 39.7 µW. Between these powers there are three states. In the middle of the window, at 35.9 µW:

| State | \(V\) (V) | Current (µA) | \(G\) | Transmission |
|---|---|---|---|---|
| low | 0.02 | 14.98 | −1.63 | 0.369 |
| middle | 3.97 | 11.03 | 2.17 | 0.551 |
| high | 6.88 | 8.12 | 0.06 | 0.669 |

The currents satisfy (1): for the middle state, \((15-3.97)\,\text{V}/1\,\text{M}\Omega=11.03\) µA. The gain of the low state is negative because there \(S\) still rises with voltage as carrier collection improves. The transmission is \(e^{-a}\), without reflection, so the output is 13.3 µW in the low state and 24.0 µW in the high one, a ratio of 1.8.

When the power is raised from zero, the device follows the high-voltage, transparent branch. At 39.7 µW this branch ends and the voltage drops to about −0.33 V. The absorption rises, so more input produces less output. When the power is lowered, the device stays absorbing down to 32.0 µW. Integrating (2) numerically at powers 0.3 % on either side of each fold confirmed this: the circuit stayed on its branch inside the window and left it outside.

The criterion was also tested on 600 circuits with random powers of 15–50 µW and supplies of 9–17 V. Counting the roots of (1) found 81 with several states, and these were the circuits with \(G>1\) at some root. With the photon energy instead 15 meV below the exciton and a 6 V supply, \(S\) rises throughout the range of operation, and one root was found at each of 60 powers from 5 to 500 µW.

**Reading the window as a tolerance.** At fixed supply only the product \(RP\) enters (1). At 35.9 µW the load must therefore lie between \(32.04/35.88=0.89\) MΩ and \(39.71/35.88=1.11\) MΩ. An 11 % error in either the load or the power, with the other held fixed, removes the bistability.

**A steep slope in the wrong place.** Reduce the power to 25 µW. At the steepest point \(RP|S'|=25\times0.0612=1.53\), which exceeds one. Yet the circuit has a single state, at 9.35 V on the flat part of the curve, where \(G\) is zero to three decimals. To use the steep slope one must bring a solution of (1) onto the steep part of the curve, where it becomes the unstable middle state. For a solution at the steepest point, equation (1) with \(S(3.78\,\text{V})=0.319\) A/W gives \(V_0=3.78+25\times0.319=11.76\) V, and at that supply the same load and power have three states. If the supply is free, the requirement is that \(RP\) times the steepest slope exceed one, here \(P>1/0.0612=16.3\) µW for 1 MΩ. If the supply is fixed and the power is free, the requirement is (9):

\[
V_{0,\min}=3.78+\frac{0.319}{0.0612}=9.0\ \text{V}.
\]

**Speed.** A mesa 100 µm in diameter has a capacitance of 0.90 pF, so \(RC=0.90\) µs if the stray capacitance of the wiring is neglected. By (3) a small deviation relaxes in \(RC/(1-G)\), which is 0.34 µs in the low state and 0.96 µs in the high state. As a fold is approached, this time diverges for the stable state that disappears there; for the other stable state it remains finite. Barely beyond a fold there is no steady state left on that branch, but the net current \(f\) is still small near the fold voltage, so the device switches slowly there too. The product of the upper switching power and \(RC\), 36 pJ, sets a scale for the optical switching energy when the power is raised well above the fold; as the power is brought down towards the fold, the switching time, and with it the energy, grows without bound. The product does not depend on \(R\), because the power scales as \(1/R\): a smaller load buys speed with power.

## The model beside a real device

The well width, intrinsic thickness, wavelength and fields are in the usual range for GaAs modulators of this kind; the line strengths and widths are rough. The 1 MΩ load was chosen to bring the switching powers to tens of microwatts, at the price of microsecond response. One assumption that real wells break is the constant background, since the light-hole exciton also shifts through the photon energy. A finite-well calculation with equal masses in well and barrier and no exciton binding puts it about 14 meV above the heavy-hole line; 14.3 meV is used here. Heavier barrier masses give 13.6 meV, and the stronger binding of the light-hole exciton lowers the offset by roughly 0.7 meV more. Adding it with a peak absorbance of 0.2, and lowering the background by 0.1, moves the window from 32.0–39.7 to 34.5–43.3 µW. It also creates a second, narrow window at 26.6–27.9 µW. By the criterion \(S\) must fall steeply enough at the voltages of this window too, and the passing light-hole line supplies that second fall. These powers are sensitive to the inputs. With the heavier barrier masses the upper fold is at 41.7 µW and the second window at 27.7–29.1 µW; with the heavy-hole shift also taken from the well calculation instead of the quadratic law, the upper fold rises to about 48 µW. At a supply of 18 V the two windows overlap, and near 42 µW there are five steady states.

Residual doping of \(10^{15}\) cm\(^{-3}\) spreads the field by 14 kV/cm across the wells and moves the folds by about 1 % or less. A line broadening of 30 % at 100 kV/cm lowers the upper fold by 4 %. With all three effects together one window remains, 34.9–40.0 µW, about a third narrower than in the simple model. Several field effects are still left out, among them the change of the continuum absorption, the weakening of the exciton line as the field pulls electron and hole apart (in the same well the squared overlap falls to about two thirds at 60 kV/cm), and transitions that are forbidden at zero field and become allowed in the field. The switching powers are therefore those of the model, not predictions for a particular device.

The same well calculation gives a heavy-hole shift of 8.8 meV at 60 kV/cm, against 7.2 meV from the quadratic law, 23 % more than the law. This is the shift of the electron and hole levels alone, and it becomes 9.1 meV with heavier barrier masses. The exciton binding energy falls by about 0.7 meV in this field, which reduces the shift of the line by as much, and the excess over the law shrinks with field, to 10 % at 100 kV/cm. If the coefficient is nevertheless raised by the full 23 %, each shift occurs at a field \(1/\sqrt{1.23}=0.90\) times as large. The steepest point moves to about 3.3 V, the slope grows by 11 %, and (9) gives a minimum supply near 8 V instead of 9 V.

The following effects are small here, at the rough values given. At mid-window, heating with a thermal resistance of 1000 K/W is 0.07 K, which shifts the exciton by 0.03 meV. On a spot 50 µm wide the intensity is 0.4 % of a rough saturation value of 500 W/cm². A leakage of 1 nA changes the load voltage by 1 mV. The largest field, 165 kV/cm, is about 0.4 of a rough breakdown field of 400 kV/cm.

## What each derivation assumes

Both derivations use (1), a smooth \(S\), and the behaviour at the two ends of the voltage range. They differ in what else they need and in what they deliver.

The static route needs no capacitance and no statement about speed. Its count of steady states survives any added circuit element that leaves (1) unchanged, such as a capacitor across the diode or an ideal inductor in series with the load. As written, it uses the proportionality of photocurrent to power, which assigns one power to each voltage. And it cannot say which states persist.

The dynamic route does not need that proportionality. For a general diode current \(I(V,P)\), dark current included, the same linearization gives \(G=-R\,\partial I/\partial V\), and the argument stands if \(f\) keeps its signs at the ends. It does need a circuit with one energy store and a responsivity without delay. An inductance \(L\) in series with the load shows what is at stake. With load current \(I_L\),

\[
C\dot V=I_L-PS(V),\qquad L\dot I_L=V_0-V-RI_L .
\]

The matrix of the linearized equations has

\[
\text{determinant}=\frac{RPS'+1}{LC}=\frac{1-G}{LC},\qquad
\text{trace}=-\frac{PS'}{C}-\frac RL=\frac{G}{RC}-\frac RL .
\]

Stability requires a positive determinant and a negative trace. For \(G>1\) the determinant is negative and the state is unstable whatever the inductance. For \(0<G<1\) stability now also requires \(L<R^2C/G\); beyond that, a state on a falling part of the static curve (4) is unstable. In the example \(R^2C=0.90\) H, far above any wiring inductance, so the one-store circuit is adequate. If the load is reduced at fixed \(G\), with the power raised as \(1/R\), the limit falls as \(R^2\), and for a small load the trace condition has to be checked separately.

The remaining digits of the example are in the numerical output below.

## Computed values

```
wavelength 849.2 nm, photon 1.46 eV
supply 15.0 V, load 1.0 megohm, i-region 1.0 um
built-in 1.5 V, forward limit 1.0 V, collection scale 0.3 V
absorbance: exciton 0.6, background 0.4
line sigma 4.0 meV, Stark 20.0 meV at 100 kV/cm
V=0 V: field 15 kV/cm, S 0.4166 A/W, S' +0.0489 A/W/V
V=2 V: field 35 kV/cm, S 0.4057 A/W, S' -0.0297 A/W/V
V=4 V: field 55 kV/cm, S 0.3057 A/W, S' -0.0603 A/W/V
V=6 V: field 75 kV/cm, S 0.2311 A/W, S' -0.0110 A/W/V
V=8 V: field 95 kV/cm, S 0.2258 A/W, S' -0.0000 A/W/V
steepest fall 0.0612 A/W/V at 3.78 V
random circuits 600, bistable 81, all agree
lower fold: V 2.066 V, P 32.04 uW
upper fold: V 5.417 V, P 39.71 uW
mid-window power 35.88 uW
low: V 0.020 V, I 14.98 uA, G -1.632, T 0.369, out 13.25 uW
middle: V 3.972 V, I 11.03 uA, G +2.171, T 0.551, out 19.78 uW
high: V 6.878 V, I 8.12 uA, G +0.061, T 0.669, out 24.02 uW
middle growth rate x RC: integrated 1.1708, G-1 1.1708
high branch dV/dP: direct -0.2412, formula -0.2412 V/uW
minimum supply 9.00 V, tangent at 3.78 V
at 25.0 uW: steepest-slope R*P*|S'| 1.529
  but one state: V 9.35 V, G +0.000
  same R and P bistable at supply 11.76 V
capacitance 0.904 pF, RC 0.904 us
optical energy scale P_up*RC 35.9 pJ
well model at 60 kV/cm: heavy-hole shift 8.84 meV
  quadratic law used 7.20 meV
light hole: offset 14.3 meV, shift 6.39 meV
field spread 13.9 kV/cm for doping 1e+15 cm^-3
fold powers with light hole: 34.47, 43.33, 26.59, 27.85 uW
fold powers with field spread: 32.17, 39.28 uW
fold powers with broadening 30%: 32.29, 38.05 uW
fold powers with all three: 34.91, 39.97 uW
heating 0.068 K at 1000 K/W, exciton shift 0.030 meV at 0.45 meV/K
intensity 1.83 W/cm2, 0.37 % of rough saturation 500 W/cm2
lowest V in window -0.331 V, forward current 6.04 nA
1 nA leakage drops 1.0 mV on the load
largest field 165 kV/cm, 0.41 of rough breakdown 400 kV/cm
```
